# Normal Piezoelectric Polarization of Tilted Wurtzite Layers and the Role of e15: a program that tests the result

```python
# RESULT UNDER TEST: normal piezoelectric polarization of a coherent wurtzite
# layer whose growth normal n is tilted by theta from the c axis:
#   P_n = e15*s*g + c*(e31*(exx+eyy) + e33*ezz),  s=sin(theta), c=cos(theta)
#   g = 2*exz = -s*c*(S1*(C33*c^2-C13*s^2) + S3*(C11*s^2-C13*c^2))/D
# ea, ec: misfits along a and c (substrate/layer - 1); exx.. crystal-frame strain
# S1=(C11+C12)*ea+C13*ec, S3=2*C13*ea+C33*ec: stresses of a fully matched layer
# D: determinant of the 2x2 matrix for the free displacement-gradient vector b
# Stiffness in Pa, piezoelectric constants in C/m^2 (proper constants).
import numpy as np
from scipy.constants import e as q_e, epsilon_0
from scipy.optimize import minimize, brentq, minimize_scalar

# Rough typical inputs for Al0.25Ga0.75N on GaN
x_al = 0.25
a_gan, c_gan, a_aln, c_aln = 3.189, 5.185, 3.112, 4.982   # angstrom
C11, C12, C13, C33, C44 = 390e9, 143e9, 106e9, 392e9, 108e9
e15, e31, e33 = -0.35, -0.50, 0.90
eps_r, thickness = 10.0, 8e-9
psp_layer, psp_step = -0.042, -0.013    # spontaneous: layer, layer minus GaN
d_alpha, d_temp = 0.4e-6, 150.0         # expansion difference 1/K, heating K
poisson, breakdown = 0.25, 5.0          # breakdown in MV/cm
a_f = a_gan + x_al * (a_aln - a_gan)
c_f = c_gan + x_al * (c_aln - c_gan)
ea, ec = a_gan / a_f - 1, c_gan / c_f - 1
I3 = np.eye(3)


def piezo_tensor(k15, k31, k33):
    t = np.zeros((3, 3, 3))
    t[0, 0, 2] = t[0, 2, 0] = t[1, 1, 2] = t[1, 2, 1] = k15
    t[2, 0, 0] = t[2, 1, 1] = k31
    t[2, 2, 2] = k33
    return t


VOIGT = np.array([[0, 5, 4], [5, 1, 3], [4, 3, 2]])


def stiff_tensor(v):
    return v[VOIGT[:, :, None, None], VOIGT[None, None, :, :]]


def hexagonal_voigt(k11, k12, k13, k33, k44):
    v = np.diag([k11, k11, k33, k44, k44, (k11 - k12) / 2])
    v[0, 1] = v[1, 0] = k12
    v[0, 2] = v[2, 0] = v[1, 2] = v[2, 1] = k13
    return v


def rotate3(R, t):
    return np.einsum('ai,bj,ck,ijk->abc', R, R, R, t, optimize=True)


def rotate4(R, t):
    return np.einsum('ai,bj,ck,dl,ijkl->abcd', R, R, R, R, t, optimize=True)


def about_c(phi):
    return np.array([[np.cos(phi), -np.sin(phi), 0],
                     [np.sin(phi), np.cos(phi), 0], [0, 0, 1.0]])


def layer_axes(theta, phi=0.0):
    s, c = np.sin(theta), np.cos(theta)
    rows = np.array([[c, 0, -s], [0, 1, 0], [s, 0, c]])
    return rows @ about_c(phi).T


C_tensor = stiff_tensor(hexagonal_voigt(C11, C12, C13, C33, C44))
e_tensor = piezo_tensor(e15, e31, e33)


def closed_form(theta, ma=ea, mc=ec):
    """Derived formulas: b1, b3, crystal shear g, e15 part, remaining part."""
    s, c = np.sin(theta), np.cos(theta)
    S1 = (C11 + C12) * ma + C13 * mc
    S3 = 2 * C13 * ma + C33 * mc
    D = (C44 * (C11 * s**4 + C33 * c**4)
         + s**2 * c**2 * (C11 * C33 - C13**2 - 2 * C13 * C44))
    b1 = -s * (S1 * (C44 * s**2 + C33 * c**2) - (C13 + C44) * c**2 * S3) / D
    b3 = -c * (S3 * (C11 * s**2 + C44 * c**2) - (C13 + C44) * s**2 * S1) / D
    g = -s * c * (S1 * (C33 * c**2 - C13 * s**2)
                  + S3 * (C11 * s**2 - C13 * c**2)) / D
    rest = c * (e31 * (2 * ma + s * b1) + e33 * (mc + c * b3))
    return b1, b3, g, e15 * s * g, rest


def rotated_coefficients(theta):
    s, c = np.sin(theta), np.cos(theta)
    return (c**3 * e31 + c * s**2 * e33 - 2 * s**2 * c * e15,
            c * e31,
            c * s**2 * e31 + c**3 * e33 + 2 * s**2 * c * e15,
            s * c**2 * (e31 - e33) + s * np.cos(2 * theta) * e15)


def tensor_route(theta, piezo, phi=0.0):
    """Fix in-plane strain, solve the free surface numerically, rotate all."""
    R = layer_axes(theta, phi)
    Cr = rotate4(R, C_tensor)
    strain = R @ np.diag([ea, ea, ec]) @ R.T
    strain[2, :] = 0
    strain[:, 2] = 0
    free = [(np.outer(I3[m], I3[2]) + np.outer(I3[2], I3[m])) / 2
            for m in range(3)]
    A = np.array([np.einsum('ikl,kl->i', Cr[:, 2], B) for B in free]).T
    u = np.linalg.solve(A, -np.einsum('ikl,kl->i', Cr[:, 2], strain))
    strain = strain + sum(w * B for w, B in zip(u, free))
    return np.sum(rotate3(R, piezo)[2] * strain), strain, R.T @ strain @ R


def finite_strain_polarization(theta, scale):
    """Match real lattices, minimize finite-strain energy; misfit times scale."""
    F0 = np.diag([1 + scale * ea, 1 + scale * ea, 1 + scale * ec])
    N = F0.T @ np.array([np.sin(theta), 0, np.cos(theta)])
    N = N / np.linalg.norm(N)
    unit = 0.01 * scale

    def green(u):
        F = F0 + unit * np.outer(u, N)
        return (F.T @ F - I3) / 2

    def energy(u):
        E = green(u)
        stress = np.tensordot(C_tensor, E, axes=2)
        return np.sum(E * stress) / (2 * C44 * unit**2)

    u = minimize(energy, np.zeros(3), method='BFGS', options={'gtol': 1e-7}).x
    return N @ np.tensordot(e_tensor, green(u), axes=2)


def plane_angle(h, k, l):
    cell = np.array([[a_gan, 0, 0],
                     [-a_gan / 2, a_gan * np.sqrt(3) / 2, 0], [0, 0, c_gan]])
    G = np.linalg.inv(cell) @ np.array([h, k, l])
    return np.arctan2(np.hypot(G[0], G[1]), G[2])


# Test: symmetry averaging of arbitrary tensors leaves the assumed forms
rng = np.random.default_rng(4)
group = [about_c(k * np.pi / 3) @ m for k in range(6)
         for m in (I3, np.diag([1.0, -1.0, 1.0]))]
raw = rng.normal(size=(3, 3, 3))
raw = raw + raw.transpose(0, 2, 1)
av = sum(rotate3(g, raw) for g in group) / 12
assert np.allclose(av, piezo_tensor(av[0, 0, 2], av[2, 0, 0], av[2, 2, 2]),
                   atol=1e-12)
rawv = rng.normal(size=(6, 6))
av4 = sum(rotate4(g, stiff_tensor(rawv + rawv.T)) for g in group) / 12
form = hexagonal_voigt(av4[0, 0, 0, 0], av4[0, 0, 1, 1], av4[0, 0, 2, 2],
                       av4[2, 2, 2, 2], av4[0, 2, 0, 2])
assert np.allclose(av4, stiff_tensor(form), atol=1e-12)

# Test: rotated coefficients, strains, polarization and its e15 part
no_e15 = piezo_tensor(0, e31, e33)
for th in np.radians([0, 7, 23, 45, 58, 75, 88, 90]):
    er = rotate3(layer_axes(th), e_tensor)[2]
    assert np.allclose([er[0, 0], er[1, 1], er[2, 2], er[0, 2]],
                       rotated_coefficients(th), atol=1e-12)
    assert abs(er[0, 1]) + abs(er[1, 2]) < 1e-12
    b1, b3, g, p15, rest = closed_form(th)
    P, lay, cry = tensor_route(th, e_tensor)
    s, c = np.sin(th), np.cos(th)
    assert np.allclose([cry[0, 0], cry[1, 1], cry[2, 2], 2 * cry[0, 2]],
                       [ea + s * b1, ea, ec + c * b3, g], atol=1e-12)
    assert abs(P - p15 - rest) < 1e-12
    assert abs(P - tensor_route(th, no_e15)[0] - p15) < 1e-12
    assert abs(P - tensor_route(th, e_tensor, 0.37)[0]) < 1e-12

# Test: limiting laws against the numerical tensor solution
P_c = 2 * ea * (e31 - e33 * C13 / C33)
assert abs(tensor_route(0.0, e_tensor)[0] - P_c) < 1e-12
assert abs(tensor_route(np.pi / 2, e_tensor)[0]) < 1e-12
only_e15 = piezo_tensor(e15, 0, 0)
M = C11 + C12 - 2 * C13**2 / C33
small = 0.01
law = -e15 * small**2 * M * ea / C44
assert abs(tensor_route(small, only_e15)[0] / law - 1) < 5e-3
S1 = (C11 + C12) * ea + C13 * ec
S3 = 2 * C13 * ea + C33 * ec
law = -e15 * np.sin(small) * (C11 * S3 - C13 * S1) / (C11 * C44)
assert abs(tensor_route(np.pi / 2 - small, only_e15)[0] / law - 1) < 5e-3

# Worked plane and linearization test: error must fall with the misfit
theta = plane_angle(1, 1, 2)
assert abs(np.tan(theta) - c_gan / a_gan) < 1e-12
s, c = np.sin(theta), np.cos(theta)
b1, b3, g, p15, rest = closed_form(theta)
P = p15 + rest
err = [abs(finite_strain_polarization(theta, k) / (k * P) - 1)
       for k in (1.0, 0.1, 0.01)]
assert err[0] < 0.1 and err[1] < 0.01 and err[2] < 0.2 * err[1]

# Sign claims over all tilts, zero crossings and maximum of the e15 part
grid = np.radians(np.linspace(1, 89, 353))
parts = np.array([closed_form(t)[3:] for t in grid])
assert np.all(parts[:, 0] > 0)
for curve in (parts.sum(axis=1), parts[:, 1]):
    assert np.sum(np.diff(np.sign(curve)) != 0) == 1
zero_full = brentq(lambda t: sum(closed_form(t)[3:]), grid[0], grid[-1])
zero_no15 = brentq(lambda t: closed_form(t)[4], grid[0], grid[-1])
peak = minimize_scalar(lambda t: -closed_form(t)[3],
                       bounds=(0.1, 1.5), method='bounded').x

# Layer-frame split of the e15 part
_, lay, cry = tensor_route(theta, e_tensor)
part_normal = 2 * s**2 * c * e15 * (lay[2, 2] - lay[0, 0])
part_shear = s * np.cos(2 * theta) * e15 * 2 * lay[0, 2]
assert abs(part_normal + part_shear - p15) < 1e-12

# Neglected effects: back-action of the field from piezoelectric charge alone
# (zero normal displacement field, spontaneous step left out)
n = np.array([s, 0, c])
Gam = np.einsum('ijkl,j,l->ik', C_tensor, n, n)
qv = np.einsum('kij,k,j->i', e_tensor, n, n)
misfit = np.diag([ea, ea, ec])
t0 = np.tensordot(C_tensor, misfit, axes=2) @ n
p0 = n @ np.tensordot(e_tensor, misfit, axes=2)
kappa = eps_r * epsilon_0
system = np.block([[Gam, -qv[:, None]], [qv[None, :], np.array([[kappa]])]])
sol = np.linalg.solve(system, -np.append(t0, p0))
P_coupled = p0 + qv @ sol[:3]
P_area = -psp_layer * c * (lay[0, 0] + lay[1, 1])
P_heat = sum(closed_form(theta, d_alpha * d_temp, d_alpha * d_temp)[3:])
field = P / kappa
# Basal slip: work on a threading segment against isotropic line tension
tau = C44 * g
burgers = a_f * 1e-10
K = s * C44 * burgers / (4 * np.pi * (1 - poisson) * abs(tau))
h_crit = brentq(lambda h: h - K * (np.log(h / burgers) + 1), 2 * K, 1e-5)

u = 100.0   # C/m^2 to uC/cm^2
print(f"GaN a, c: {a_gan:.3f}, {c_gan:.3f} A; AlN: {a_aln:.3f}, {c_aln:.3f} A")
print(f"layer Al fraction {x_al:.2f}; a, c: {a_f:.4f}, {c_f:.4f} A")
print("C11 C12 C13 C33 C44 (GPa):",
      *[f"{v/1e9:.0f}" for v in (C11, C12, C13, C33, C44)])
print(f"e15, e31, e33: {e15:.2f}, {e31:.2f}, {e33:.2f} C/m^2")
print(f"misfits ea, ec: {100*ea:.4f}, {100*ec:.4f} %")
print(f"(11-22) tilt {np.degrees(theta):.2f} deg; sin {s:.4f}, cos {c:.4f}")
print(f"S1, S3: {S1/1e9:.3f}, {S3/1e9:.3f} GPa")
print(f"determinant D: {np.linalg.det(Gam[np.ix_([0,2],[0,2])])/1e18:.0f} GPa^2")
print(f"b1, b3: {100*b1:.4f}, {100*b3:.4f} %")
print("crystal exx, eyy, ezz (%):",
      *[f"{100*cry[i,i]:.4f}" for i in range(3)])
print(f"crystal shear g = 2 exz: {100*g:.4f} %")
print("layer ex'x', ey'y', ez'z' (%):",
      *[f"{100*lay[i,i]:.4f}" for i in range(3)])
print(f"layer shear 2 ex'z': {200*lay[0,2]:.4f} %")
coef = rotated_coefficients(theta)
print("e31', e32', e33', e35' (C/m^2):", *[f"{v:.4f}" for v in coef])
terms = np.array(coef) * [lay[0, 0], lay[1, 1], lay[2, 2], 2 * lay[0, 2]]
print("their terms in P_n (uC/cm^2):", *[f"{u*v:.4f}" for v in terms])
print(f"e15 part of P_n: {u*p15:.4f} uC/cm^2")
print(f"  from layer normal strains: {u*part_normal:.4f} uC/cm^2")
print(f"  from layer shear: {u*part_shear:.4f} uC/cm^2")
print(f"e31 and e33 part of P_n: {u*rest:.4f} uC/cm^2")
print(f"total P_n: {u*P:.4f} uC/cm^2 = {P:.6f} C/m^2")
print(f"e15 share of total: {100*p15/P:.1f} %")
print(f"|P_n|/e: {abs(P)/q_e/1e16:.2f} x 1e12 cm^-2")
print(f"lower-interface piezo charge: {-u*P:.4f} uC/cm^2")
print("plane, tilt (deg), e15 part, total P_n (uC/cm^2):")
for name, hkl in (("(0001)", (0, 0, 1)), ("(10-13)", (1, 0, 3)),
                  ("(11-22)", (1, 1, 2)), ("(10-11)", (1, 0, 1)),
                  ("(20-21)", (2, 0, 1))):
    t = plane_angle(*hkl)
    v = closed_form(t)
    print(f"  {name} {np.degrees(t):.2f} {u*abs(v[3]):.4f} {u*(v[3]+v[4]):.4f}")
print(f"P_n changes sign at {np.degrees(zero_full):.2f} deg")
print(f"  same with e15 omitted: {np.degrees(zero_no15):.2f} deg")
print(f"e15 part peaks at {np.degrees(peak):.2f} deg:"
      f" {u*closed_form(peak)[3]:.4f} uC/cm^2")
print(f"biaxial modulus M: {M/1e9:.1f} GPa")
print(f"finite-strain relative errors at misfit x1, x0.1, x0.01 (%; last limited by minimizer tolerance):"
      f" {100*err[0]:.3f}, {100*err[1]:.4f}, {100*err[2]:.5f}")
print(f"rough spontaneous P: layer {u*psp_layer:.1f},"
      f" step {u*psp_step:.1f} uC/cm^2")
print(f"normal spontaneous step: {u*psp_step*c:.4f} uC/cm^2")
print(f"piezo plus spontaneous step: {u*(P+psp_step*c):.4f} uC/cm^2")
print(f"spontaneous part, face-area growth at fixed tilt only: {u*P_area:.4f} uC/cm^2")
print(f"P_n with back-action, no spontaneous step: {u*P_coupled:.4f} uC/cm^2"
      f" ({100*(P_coupled/P-1):.2f} %)")
print(f"heating by {d_temp:.0f} K, expansion difference {d_alpha*1e6:.1f}e-6/K:"
      f" {u*P_heat:.5f} uC/cm^2")
print(f"change of P_n per +0.1 C/m^2 in e15: {u*0.1*s*g:.4f} uC/cm^2")
print(f"relative permittivity {eps_r:.0f}; piezo field size"
      f" {abs(field)/1e8:.3f} MV/cm")
print(f"rough breakdown field: {breakdown:.0f} MV/cm")
print(f"voltage across {thickness*1e9:.0f} nm: {abs(field)*thickness:.3f} V")
print(f"basal-plane shear stress: {tau/1e9:.3f} GPa")
print(f"basal-slip critical thickness (Poisson ratio {poisson:.2f}):"
      f" {h_crit*1e9:.1f} nm")
print("all good")
```

Printed output:

```
GaN a, c: 3.189, 5.185 A; AlN: 3.112, 4.982 A
layer Al fraction 0.25; a, c: 3.1698, 5.1342 A
C11 C12 C13 C33 C44 (GPa): 390 143 106 392 108
e15, e31, e33: -0.35, -0.50, 0.90 C/m^2
misfits ea, ec: 0.6073, 0.9885 %
(11-22) tilt 58.41 deg; sin 0.8518, cos 0.5239
S1, S3: 4.285, 5.162 GPa
determinant D: 49008 GPa^2
b1, b3: -0.8578, -1.0139 %
crystal exx, eyy, ezz (%): -0.1233 0.6073 0.4573
crystal shear g = 2 exz: -1.3130 %
layer ex'x', ey'y', ez'z' (%): 0.8838 0.6073 -0.5499
layer shear 2 ex'z': 0.0741 %
e31', e32', e33', e35' (C/m^2): 0.5363 -0.2619 -0.3267 -0.1928
their terms in P_n (uC/cm^2): 0.4740 -0.1591 0.1797 -0.0143
e15 part of P_n: 0.3914 uC/cm^2
  from layer normal strains: 0.3815 uC/cm^2
  from layer shear: 0.0100 uC/cm^2
e31 and e33 part of P_n: 0.0888 uC/cm^2
total P_n: 0.4803 uC/cm^2 = 0.004803 C/m^2
e15 share of total: 81.5 %
|P_n|/e: 3.00 x 1e12 cm^-2
lower-interface piezo charge: -0.4803 uC/cm^2
plane, tilt (deg), e15 part, total P_n (uC/cm^2):
  (0001) 0.00 0.0000 -0.9029
  (10-13) 32.04 0.2125 -0.2065
  (11-22) 58.41 0.3914 0.4803
  (10-11) 61.96 0.3906 0.5189
  (20-21) 75.09 0.2909 0.4545
P_n changes sign at 38.56 deg
  same with e15 omitted: 52.40 deg
e15 part peaks at 59.87 deg: 0.3922 uC/cm^2
biaxial modulus M: 475.7 GPa
finite-strain relative errors at misfit x1, x0.1, x0.01 (%; last limited by minimizer tolerance): 0.205, 0.0205, 0.00322
rough spontaneous P: layer -4.2, step -1.3 uC/cm^2
normal spontaneous step: -0.6811 uC/cm^2
piezo plus spontaneous step: -0.2008 uC/cm^2
spontaneous part, face-area growth at fixed tilt only: 0.0328 uC/cm^2
P_n with back-action, no spontaneous step: 0.4774 uC/cm^2 (-0.60 %)
heating by 150 K, expansion difference 0.4e-6/K: 0.00302 uC/cm^2
change of P_n per +0.1 C/m^2 in e15: -0.1118 uC/cm^2
relative permittivity 10; piezo field size 0.542 MV/cm
rough breakdown field: 5 MV/cm
voltage across 8 nm: 0.434 V
basal-plane shear stress: -1.418 GPa
basal-slip critical thickness (Poisson ratio 0.25): 9.6 nm
all good
```
